# Image corrections for a charged defect near a Si/SiO2 interface

Suppose a supercell calculation is to decide whether an oxide defect can exchange an electron with the silicon channel. The defect's (+/0) level is the Fermi energy at which the positive and neutral states have equal formation energy. Since the formation energy of the +1 state contains $+E_F$, raising that state's energy by $\delta$ lowers the level by $\delta$. For the model defect below, removing the artefacts of the supercell gives $\delta=0.113$ eV, enough to move a level across a band edge that lies less than this amount below it.

## Two corrections that do not work

The model has permittivity 12 on the silicon side and 4 on the oxide side, round values chosen to represent the contrast. A charge $q=+e$ lies 5 Å inside the oxide. The cell has lateral side $L=20$ Å and height $L_z=40$ Å, with 20 Å of each material.

The first naive correction treats the cell as one uniform material. With the oxide permittivity it gives 0.161 eV, with the silicon permittivity 0.054 eV. In a uniform medium all energies scale as $1/\varepsilon$, so one can ask which permittivity would reproduce the interface result, 0.1134 eV:

$$\varepsilon_{\rm fit}=4\times\frac{0.1611}{0.1134}=5.7 .$$

For a charge 5 Å inside the silicon, whose correction is 0.0605 eV, the same arithmetic gives about 10.65. The fitted permittivity depends on the site and so cannot be assigned to the cell in advance.

The second naive correction uses the correct periodic energy, 0.8041 eV, but subtracts it from the energy of the charge in infinite oxide, 1.0155 eV. The result, 0.211 eV, is too large by 0.098 eV. It has removed the attraction between the charge and the polarization of the real interface, which an isolated defect also feels.

The correction therefore needs two energies in which the nearby interface is the same:

$$E_{\rm corr}=E_{\rm iso}-E_{\rm per}.$$

Here $E_{\rm per}$ belongs to the repeated supercell, and $E_{\rm iso}$ to one charge near one interface between two half-spaces. Adding $E_{\rm corr}$ removes the copies of the charge, the neutralizing background and the second interface, but keeps the physical image energy. If the device contains a thin oxide film, the film's own profile should replace the half-spaces in $E_{\rm iso}$.

## The energy and its zero

The medium is assumed linear, local and isotropic, without free carriers, and its relative permittivity $\varepsilon(z)$ varies only along the interface normal. It must describe the response allowed in the supercell: electronic response for fixed ions, electronic and ionic response for relaxed ions.

A repeated net charge has no finite energy per cell, so a uniform density $\rho_b=q/\Omega$, with $\Omega=L^2L_z$, is subtracted:

$$-\nabla\cdot(\varepsilon_0\varepsilon\nabla\phi)=\rho-\rho_b .$$

In a linear medium the potential grows in proportion to the charge during charging, which gives the factor one half:

$$E_{\rm per}=\frac12\int_\Omega(\rho-\rho_b)\phi\,d^3r
=\frac12\int_\Omega\rho\phi\,d^3r-\frac{\rho_b}{2}\int_\Omega\phi\,d^3r .$$

With the convention that $\phi$ has zero cell average, the last term vanishes. In the isolated problem $\rho_b=0$, the potential vanishes at infinity, and $E_{\rm iso}=\frac12\int\rho\phi\,d^3r$.

## Reducing three dimensions to one

A point charge would have infinite self-energy. The model charge is a Gaussian of standard deviation $\sigma$ along each axis,

$$\rho=q\,\frac{e^{-(x^2+y^2)/2\sigma^2}}{2\pi\sigma^2}\,g(z),\qquad
g(z)=\frac{e^{-(z-z_0)^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma},$$

repeated in the periodic problem. Because $\varepsilon$ does not depend on $x$ or $y$, lateral plane waves do not mix. Write $\phi=\sum_{\mathbf K}\phi_K(z)e^{i\mathbf K\cdot\mathbf s}$, where $\mathbf s=(x,y)$ and $\mathbf K=2\pi(m,n)/L$ with integers $m,n$. The lateral Gaussian has the Fourier transform $e^{-K^2\sigma^2/2}$, so the charge component is $(q/L^2)\,g\,e^{-K^2\sigma^2/2}$. Setting

$$\phi_K=\frac{q}{\varepsilon_0L^2}e^{-K^2\sigma^2/2}u_K(z)$$

leaves, for $K\ne0$, the equation

$$-(\varepsilon u_k')'+\varepsilon k^2u_k=g,\qquad w(k)=\int g\,u_k\,dz, \tag{1}$$

at $k=K$. In $\frac12\int\rho\phi$, integrating $\rho$ against the plane wave supplies $q\,g\,e^{-K^2\sigma^2/2}$. The two Gaussian factors multiply, and

$$E_{\rm per}=\frac{q^2}{2\varepsilon_0L^2}\sum_{\mathbf K}e^{-K^2\sigma^2}w_{\rm per}(K). \tag{2}$$

For an isolated charge, $L^{-2}\sum_{\mathbf K}$ becomes $\int d^2k/(2\pi)^2=\int_0^\infty k\,dk/(2\pi)$. Hence

$$E_{\rm iso}=\frac{q^2}{4\pi\varepsilon_0}\int_0^\infty k\,e^{-k^2\sigma^2}w_{\rm iso}(k)\,dk. \tag{3}$$

The solution for $w_{\rm per}$ is periodic in $z$; that for $w_{\rm iso}$ decays on both sides of a single interface.

The term $K=0$ carries the background: $-(\varepsilon u_0')'=g-1/L_z$. Let $D=-\varepsilon u_0'$, so that $D'=g-1/L_z$. Integration gives $D=D_p+c$, where $D_p$ is any particular integral. Periodicity of $u_0$ requires $\int D/\varepsilon\,dz=0$ over the cell, and therefore

$$c=-\frac{\int D_p/\varepsilon\,dz}{\int 1/\varepsilon\,dz}.$$

A second integration gives $u_0$ up to a constant, fixed by zero average.

A solution of the full three-dimensional equation, which does not use this separation, gives 0.80404 eV at the main site; equation (2) gives 0.80407 eV.

## Making the cell taller is not a cure

The $K=0$ term shows why increasing $L_z$ alone fails. For a thin charged sheet at $z=0$ in a uniform medium,

$$u_0=\frac1\varepsilon\left(\frac{L_z}{12}-\frac{|z|}{2}+\frac{z^2}{2L_z}\right),\qquad |z|\le \frac{L_z}{2}.$$

Away from the sheet $-\varepsilon u_0''=-1/L_z$; the slope jump of $-1/\varepsilon$ at $z=0$ supplies the unit charge; and the average is proportional to $1/12-1/8+1/24=0$. At the sheet $u_0=L_z/(12\varepsilon)$, which contributes $q^2L_z/(24\varepsilon_0\varepsilon L^2)$ to $E_{\rm per}$. At fixed $L$ this grows without bound, so a taller cell eventually moves away from the isolated limit.

The uniform oxide shows the size of the effect. The infinite-oxide energy, derived below, is $q^2/(8\pi^{3/2}\varepsilon_0\varepsilon\sigma)=1.01552$ eV for $\sigma=1$ Å, so $q^2/(\varepsilon_0\varepsilon)=45.24$ eV Å. Going from a height of 20 to 40 Å should lower the correction by about

$$\frac{45.24\times20}{24\times20^2}=0.094\ {\rm eV}.$$

The computed drop is $0.2525-0.1611=0.091$ eV. The finite width of the charge and the $K\ne0$ terms account for the remainder, being the other height-dependent parts of (2).

Scaling all cell lengths by a factor $a$, at fixed $z_0$ and $\sigma$, does lead to the isolated limit. Measured in units of the cell, the charge then approaches the interface and its width shrinks. Its interaction with everything except the nearby interface is $1/a$ times a function of the small ratios $z_0/(aL)$, $\sigma/(aL)$ and (interface width)$/(aL)$. Expanding that function gives a series in $1/a$ whose first term is the interaction for a charge placed at the interface.

## Solving for one wave number

The flux $\varepsilon u'$ is continuous across an interface even where $u'$ jumps. The discretization should therefore balance fluxes. Place nodes at spacing $h$, put permittivities on the faces between them, and integrate (1) over the interval around node $i$. Division by $h$ gives

$$-\frac{\varepsilon_{i+\frac12}(u_{i+1}-u_i)-\varepsilon_{i-\frac12}(u_i-u_{i-1})}{h^2}
+\frac{\varepsilon_{i+\frac12}+\varepsilon_{i-\frac12}}2k^2u_i=g_i .$$

This is a tridiagonal system, solved by one elimination sweep and one back substitution.

**Open ends.** Setting $u=0$ at a finite distance would act like a metal plate. Beyond the grid the medium is uniform and the charge negligible, so the solution changes by a constant factor $\lambda$ per step outward. Inserting $u_{i\pm1}=\lambda^{\pm1}u_i$ gives

$$\lambda+\frac1\lambda=2+k^2h^2,\qquad
\lambda=1+\frac{s}{2}-\sqrt{s+\frac{s^2}{4}},\quad s=k^2h^2 .$$

The minus sign selects decay. Replacing the missing neighbour by $\lambda$ times the end value subtracts $\varepsilon\lambda/h^2$ from the end diagonal.

**Periodic ends.** The first and last nodes are coupled by corner entries $c_0=-\varepsilon_{\rm edge}/h^2$. Write the matrix as $A=T+\mathbf a\mathbf b^{T}$, with

$$\mathbf a=(\gamma,0,\ldots,0,c_0),\qquad \mathbf b=(1,0,\ldots,0,c_0/\gamma).$$

The product has both corners $c_0$, plus diagonal entries $\gamma$ and $c_0^2/\gamma$, which are subtracted from $A$ to form the tridiagonal $T$. Choosing $\gamma=-A_{11}$ increases both end diagonals of $T$ and keeps it invertible. Solve $T\mathbf y=\mathbf g$ and $T\mathbf v=\mathbf a$. Since $T\mathbf u=\mathbf g-\mathbf a(\mathbf b\cdot\mathbf u)$, we have $\mathbf u=\mathbf y-\mathbf v(\mathbf b\cdot\mathbf u)$. Taking the product with $\mathbf b$ determines $\mathbf b\cdot\mathbf u$, and

$$\mathbf u=\mathbf y-\mathbf v\,\frac{\mathbf b\cdot\mathbf y}{1+\mathbf b\cdot\mathbf v}.$$

The sum and the integral are cut at $k\sigma=4.5$, where $e^{-k^2\sigma^2}$ is about $2\times10^{-9}$. Using the same grid for both energies lets most of the short-range grid error cancel. Changing $h$ from 0.05 to 0.1 Å changes the correction by about $10^{-6}$ eV.

## Two limits with known answers

**A sharp interface.** Let the charge lie in medium 1 at distance $d\gg\sigma$ from medium 2, with $z$ measured into medium 1. For a unit sheet at $z'$, equation (1) has the solution

$$u=\frac{e^{-k|z-z'|}+\kappa e^{-k(z+z')}}{2\varepsilon_1k}\ (z>0),\qquad
u=\frac{(1+\kappa)e^{k(z-z')}}{2\varepsilon_1k}\ (z<0).$$

It is continuous at $z=0$. Equality of the fluxes requires $\varepsilon_1(1-\kappa)=\varepsilon_2(1+\kappa)$, so

$$\kappa=\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2}.$$

Averaging the image term over both Gaussian factors uses $\int g\,e^{-kz}dz=e^{-kd+k^2\sigma^2/2}$ twice, with the tail across the interface neglected. The factor $e^{k^2\sigma^2}$ cancels the one in (3):

$$E_{\rm image}=\frac{q^2}{4\pi\varepsilon_0}\frac{\kappa}{2\varepsilon_1}\int_0^\infty e^{-2kd}dk
=\frac{q^2\kappa}{16\pi\varepsilon_0\varepsilon_1d}.$$

The direct term is the energy in an infinite medium. In three-dimensional Fourier space it is

$$E_{\rm self}=\frac{q^2}{2\varepsilon_0\varepsilon_1}\int\frac{d^3G}{(2\pi)^3}\frac{e^{-G^2\sigma^2}}{G^2}
=\frac{q^2}{4\pi^2\varepsilon_0\varepsilon_1}\int_0^\infty e^{-G^2\sigma^2}dG
=\frac{q^2}{8\pi^{3/2}\varepsilon_0\varepsilon_1\sigma}.$$

For the oxide site $\kappa=(4-12)/16=-0.5$. The ratio $E_{\rm image}/E_{\rm self}=\kappa\sqrt\pi\,\sigma/(2d)$ is $-0.0886$, so the image energy is $-0.0886\times1.0155=-0.090$ eV. The numerical total, 0.92554 eV, agrees with $1.01552-0.09000=0.92552$ eV to within $5\times10^{-5}$ eV. On the silicon side $\kappa=+0.5$: the image energy is $+0.030$ eV and the charge is repelled from the oxide.

The same solution gives $k\,w_{\rm iso}\to(1+\kappa)/(2\varepsilon_1)=1/(\varepsilon_1+\varepsilon_2)$ as $k\to0$. The integrand in (3) is therefore finite at the origin, and long waves feel both materials equally.

**A uniform cubic cell.** Let $v$ be the periodic potential of a point charge minus its isolated potential. At the charge, $v(0)=-\alpha q/(4\pi\varepsilon_0\varepsilon L)$, which defines the Madelung constant $\alpha$. For $\sigma\ll L$, so that the Gaussian does not overlap its copies, two width effects must be added.

First, only the background is a source of $v$ near the charge, so $\nabla^2v=q/(\varepsilon_0\varepsilon L^3)$. Averaging $v$ over the Gaussian adds $\frac12\sigma^2\nabla^2v=q\sigma^2/(2\varepsilon_0\varepsilon L^3)$; higher terms contain derivatives of the constant $\nabla^2v$ and vanish.

Second, broadening a point into a Gaussian changes the space integral of its isolated potential by

$$\lim_{k\to0}\frac{q(e^{-k^2\sigma^2/2}-1)}{\varepsilon_0\varepsilon k^2}=-\frac{q\sigma^2}{2\varepsilon_0\varepsilon}. \tag{4}$$

Restoring zero average adds the constant $q\sigma^2/(2\varepsilon_0\varepsilon L^3)$. Multiplying the total shift by $q/2$ gives $E_{\rm per}-E_{\rm iso}$, so

$$E_{\rm corr}=\frac{\alpha q^2}{8\pi\varepsilon_0\varepsilon L}-\frac{q^2\sigma^2}{2\varepsilon_0\varepsilon L^3}.$$

With $\alpha=2.8373$ from an Ewald sum, the oxide cube gives $0.25535-0.00283=0.25252$ eV, as does the algorithm.

## What the interface cell shows

In the main example the permittivity changes smoothly, as an error function of width parameter 1 Å. Negative $z_0$ lies in silicon. The differences in the last column were taken before rounding.

| $z_0$ (Å) | $E_{\rm per}$ (eV) | $E_{\rm iso}$ (eV) | $E_{\rm corr}$ (eV) |
|---:|---:|---:|---:|
| −10 | 0.2990 | 0.3534 | 0.0544 |
| −5 | 0.3079 | 0.3684 | 0.0605 |
| +5 | 0.8041 | 0.9174 | 0.1134 |
| +10 | 0.8354 | 0.9688 | 0.1334 |

The correction at the main site is $0.9174-0.8041=0.113$ eV, or $1.82\times10^{-20}$ J. Even at the middle of the oxide layer, the correction is 0.028 eV below the uniform-oxide value of 0.161 eV.

Making the interface sharp raises $E_{\rm iso}$ at the main site by 0.008 eV, but $E_{\rm corr}$ by less than 0.001 eV. The nearby profile enters both energies, and at this site most of its effect cancels. The physical image energy at this oxide site still depends on the interface width: the 0.008 eV change compares with a sharp-interface value of $-0.090$ eV. At the silicon site 5 Å from the interface, the same change of profile alters $E_{\rm iso}$ by only about 0.0001 eV. The cancellation is not general: at that site $E_{\rm per}$ changes more than $E_{\rm iso}$, so $E_{\rm corr}$ is the more sensitive of the two. The dielectric model cannot settle the atomic detail of the interface.

Scaling the cell by 1, 2, 3, 4 and 5 leaves errors of 0.113, 0.050, 0.031, 0.022 and 0.017 eV relative to the isolated energy. Thus a cell of 125 times the original volume still has an error of 0.017 eV. A quartic polynomial in $1/a$ through the five energies extrapolates to 0.91747 eV, against 0.91750 eV from the open-ended solution on the same spacing.

## Connecting the model to a real defect

The actual defect charge is not the chosen Gaussian. Let actual and model densities $\rho_a$ and $\rho_m$ have the same total charge, and let their isolated potentials differ by $s(\mathbf r)$, which vanishes outside a small region. In the cell,

$$\phi_a-\phi_m=s+C,\qquad C=-\frac1\Omega\int s\,d^3r,$$

because both periodic potentials average to zero. Reciprocity of the linear medium gives $\int\rho_a\phi_m=\int\rho_m\phi_a$; the background terms vanish for the same reason. Therefore

$$E_{{\rm per},a}-E_{{\rm per},m}=\frac12\int(\rho_a+\rho_m)(\phi_a-\phi_m)\,d^3r
=\frac12\int(\rho_a+\rho_m)s\,d^3r+qC .$$

The isolated energies differ by the integral containing $s$ alone. Subtraction gives

$$E_{{\rm corr},a}=E_{{\rm corr},m}-qC .$$

In practice $C$ is the plateau, far from the defect, of the defect-induced electrostatic potential minus the model potential. A code that prints electron potential energy reports $-eC$, so its sign must be reversed.

For two Gaussians in one material, (4) gives $C=q(\sigma_a^2-\sigma_m^2)/(2\varepsilon_0\varepsilon\Omega)$. With $\sigma_a=0.6$ Å and $\sigma_m=1$ Å at the main site, the plateau is $-0.90$ mV. The aligned correction is $0.11337+0.00090=0.11427$ eV, equal to the directly computed value for the narrow charge.

If no plateau appears, the assumptions have failed: the defect may have a long-range dipole, its charge may cross the interface, or the assumed permittivity may not match the supercell's response. The converse does not hold. A planar average obeys the $K=0$ equation and sees only the profile of the charge along $z$. A charge whose lateral width differs from its width along $z$ can therefore show a flat plateau although $s$ has a quadrupole tail, and the aligned value can then be wrong by an amount comparable to $qC$. A defect state that overlaps its copies also has an error that no electrostatic correction removes. The numerical output below lists the energies to more digits than the dielectric model warrants, so that the comparisons can be checked.

## Calculated quantities

```
Permittivity Si, SiO2: 12.0, 4.0 (no unit)
Cell side, height: 20.0, 40.0 angstrom
Gaussian sigma, interface width: 1.0, 1.0 angstrom
Grid spacing: 0.050 angstrom; charge: +1 e
Sites: z0 < 0 in Si, z0 > 0 in SiO2
z0=-10.0 angstrom: E_per=0.29902, E_iso=0.35341, E_corr=+0.05439 eV
z0=-5.0 angstrom: E_per=0.30786, E_iso=0.36837, E_corr=+0.06051 eV
z0=+5.0 angstrom: E_per=0.80407, E_iso=0.91743, E_corr=+0.11337 eV
z0=+10.0 angstrom: E_per=0.83541, E_iso=0.96883, E_corr=+0.13342 eV
Main correction: +0.11337 eV = +1.8164e-20 J
3D periodic energy at main site: 0.80404 eV
Sharp, z0=+5.0 angstrom: self=1.01552, image=-0.09000, solved total=0.92554 eV
Sharp, z0=-5.0 angstrom: self=0.33851, image=+0.03000, solved total=0.36851 eV
Main site, sharp-interface E_corr: +0.11411 eV
Cubic Madelung constant: 2.837297 (no unit)
Uniform cubic oxide E_corr: solved=0.25252, Ewald=0.25252 eV
Same cell, uniform Si permittivity: E_corr=+0.05370 eV
Same cell, uniform SiO2 permittivity: E_corr=+0.16111 eV
Cell scale 1: E_per=0.80413 eV
Cell scale 2: E_per=0.86770 eV
Cell scale 3: E_per=0.88665 eV
Cell scale 4: E_per=0.89539 eV
Cell scale 5: E_per=0.90035 eV
Infinite-cell extrapolation: 0.91747 eV
Open solution on same spacing: 0.91750 eV
E_corr change, spacing 0.1 vs 0.05 angstrom: -1.3e-06 eV
Actual charge width in alignment test: 0.6 angstrom
Far potential offset C: -0.9045 mV
Actual E_corr: +0.114274 eV
Model E_corr - qC: +0.114274 eV
```
